Dear colleague,

The current from your charged cable is a staircase, and two numbers fix its shape: the round-trip time of the cable and the ratio of the load resistance to the wave impedance. Below I derive the height of every step, the charge and the energy it carries, and then put in numbers for a cable of 100 m.

\textbf{Premises and signs}

I treat the cable as a uniform, lossless two-conductor line of length $\ell$, with inductance $L'$ and capacitance $C'$ per unit length. The coordinate $x$ runs from the load at $x=0$ to the open end at $x=\ell$. The voltage between the conductors is $v(x,t)$, and $i(x,t)$ is the current in the charged conductor, counted positive towards increasing $x$; the return conductor carries the opposite current.

Before $t=0$ the line rests at the uniform voltage $V_0$ with no current. At $t=0$ an ideal switch connects a constant resistance $R>0$ across the conductors at $x=0$. The discharge current $I(t)$ is counted positive when it flows out of the charged conductor into the resistor, so that
\begin{equation}
I(t)=-i(0,t),\qquad v(0,t)=R\,I(t)\quad (t>0).
\label{load}
\end{equation}
No current can leave the open end, hence $i(\ell,t)=0$.

\textbf{Two travelling waves}

Faraday's law and charge conservation, applied to a short piece of the line, give
\begin{equation}
\frac{\partial v}{\partial x}=-L'\frac{\partial i}{\partial t},\qquad
\frac{\partial i}{\partial x}=-C'\frac{\partial v}{\partial t}.
\label{telegraph}
\end{equation}
Define the wave impedance, the wave speed and the one-way delay by
\begin{equation}
Z_0=\sqrt{\frac{L'}{C'}},\qquad u=\frac{1}{\sqrt{L'C'}},\qquad T=\frac{\ell}{u}.
\label{defs}
\end{equation}
These definitions imply $1/C'=uZ_0$ and $1/L'=u/Z_0$. Now split the voltage into two parts,
\begin{equation}
a=\tfrac12\,(v+Z_0 i),\qquad b=\tfrac12\,(v-Z_0 i),
\label{split}
\end{equation}
so that $v=a+b$ and $Z_0 i=a-b$. Inserting the time derivatives from (\ref{telegraph}) yields
\begin{equation}
\frac{\partial a}{\partial t}=-u\,\frac{\partial a}{\partial x},\qquad
\frac{\partial b}{\partial t}=+u\,\frac{\partial b}{\partial x}.
\label{transport}
\end{equation}
Thus $a$ travels unchanged towards the open end and $b$ travels unchanged towards the load, both at speed $u$.

Closing the switch produces a sudden jump, so the differential equations need their integral form at the front. Let $\Delta$ denote the value behind a front of $a$ minus the value ahead of it. Since $b$ is continuous there, $\Delta v=\Delta a$ and $\Delta i=\Delta a/Z_0$. With (\ref{defs}) this means $\Delta i=uC'\Delta v$ and $\Delta v=uL'\Delta i$, which are the balances of charge and magnetic flux at a front moving with speed $u$. Reversing the direction of $x$ gives the same conclusion for $b$. The jumps therefore travel with the waves.

\textbf{What the two ends do}

At the open end, $i=0$ requires $a=b$: the arriving wave returns with its sign and size unchanged. At the load, (\ref{load}) becomes
\begin{equation}
a+b=\frac{R}{Z_0}\,(b-a).
\end{equation}
Collecting the terms in $a$ gives $(R+Z_0)\,a=(R-Z_0)\,b$, or
\begin{equation}
a=\rho\,b,\qquad \rho=\frac{R-Z_0}{R+Z_0}\qquad (x=0).
\label{rho}
\end{equation}
The load current follows from the same two waves:
\begin{equation}
I=\frac{b-a}{Z_0}=\frac{(1-\rho)\,b}{Z_0}=\frac{2b}{R+Z_0},
\label{current}
\end{equation}
where I used $1-\rho=2Z_0/(R+Z_0)$.

\textbf{The staircase}

In the resting charged line, $v=V_0$ and $i=0$, so (\ref{split}) gives $a=b=V_0/2$ everywhere. You can picture this state as two equal waves passing through each other, with their currents cancelling.

The load first meets the part of $b$ that was already on the line; this lasts for a time $T$. During the next interval $T$ it meets the original wave $a$, which has been turned round at the open end. Both have the value $V_0/2$. Hence $b(0,t)=V_0/2$ for $0<t<2T$.

After that, whatever arrives at the load left it one round trip earlier:
\begin{equation}
b(0,t)=a(0,t-2T)=\rho\,b(0,t-2T)\qquad (t>2T).
\label{recursion}
\end{equation}
Let $b_n$ be the value of $b(0,t)$ in the interval $2nT<t<2(n+1)T$, with $n=0,1,2,\ldots$ The start value is $b_0=V_0/2$, and (\ref{recursion}) gives $b_{n+1}=\rho\,b_n$. By induction $b_n=\rho^nV_0/2$. Insertion into (\ref{current}) gives the result
\begin{equation}
I_n=\frac{V_0}{R+Z_0}\left(\frac{R-Z_0}{R+Z_0}\right)^{n},
\qquad 2nT<t<2(n+1)T.
\label{stairs}
\end{equation}
Every step lasts $2T$. For $R=Z_0$ the power with $n=0$ is read as 1, and the discharge is a single rectangular pulse. For $R>Z_0$ all steps have the same sign and become smaller. For $R<Z_0$ the sign alternates from step to step.

\textbf{Charge}

The charge that has passed through the resistor after $N$ steps is a finite geometric sum:
\begin{equation}
Q_N=2T\sum_{n=0}^{N-1}I_n
=\frac{2TV_0}{R+Z_0}\,\frac{1-\rho^N}{1-\rho}
=\frac{V_0T}{Z_0}\left(1-\rho^N\right).
\label{charge}
\end{equation}
Because $R$ and $Z_0$ are positive, $|R-Z_0|<R+Z_0$, so $|\rho|<1$ and $\rho^N\to0$. The total charge is
\begin{equation}
Q=\frac{V_0T}{Z_0}=C'\ell\,V_0 .
\label{total}
\end{equation}
The second form follows from (\ref{defs}), since $T/Z_0=\ell\sqrt{L'C'}\sqrt{C'/L'}=C'\ell$. This is the charge originally stored on the line, and it does not depend on $R$.

The state of the cable gives an independent account of (\ref{charge}). At the end of step $n$, the wave $a$ all along the line is the one launched during that step, with value $\rho\,b_n$. The wave $b$ all along the line is the one about to reach the load during the next step, with value $b_{n+1}=\rho\,b_n$. The two are equal, so the current vanishes everywhere and the voltage is uniform, $2\rho\,b_n=\rho^{n+1}V_0$. After $N$ steps the line therefore holds the charge $C'\ell V_0\rho^N$, and the missing part is exactly $Q_N$.

\textbf{Energy}

The energy turned into heat in the resistor during $N$ steps is
\begin{equation}
W_N=2TR\sum_{n=0}^{N-1}I_n^2
=\frac{2TRV_0^2}{(R+Z_0)^2}\,\frac{1-\rho^{2N}}{1-\rho^2}
=\frac{V_0^2T}{2Z_0}\left(1-\rho^{2N}\right),
\label{energy}
\end{equation}
because $1-\rho^2=4RZ_0/(R+Z_0)^2$. For $N\to\infty$ this becomes $C'\ell V_0^2/2$, the electrostatic energy of the charged line.

\textbf{A second route to the current}

The staircase can also be checked without following any reflections. Write $v=V_0+w$. The departure $w$ and the current $i$ both vanish at $t=0$, so their Laplace transforms, with $s>0$, obey
\begin{equation}
\frac{d\hat w}{dx}=-sL'\,\hat\imath,\qquad \frac{d\hat\imath}{dx}=-sC'\,\hat w .
\end{equation}
The solution with $\hat\imath(\ell)=0$ is
\begin{equation}
\hat w=A\cosh\frac{s(\ell-x)}{u},\qquad
\hat\imath=\frac{A}{Z_0}\sinh\frac{s(\ell-x)}{u}.
\end{equation}
The load condition $V_0/s+\hat w(0)=-R\,\hat\imath(0)$ fixes $A$, and $\hat I=-\hat\imath(0)$ becomes
\begin{equation}
\hat I(s)=\frac{V_0}{s\left[R+Z_0\coth(sT)\right]}
=\frac{V_0}{R+Z_0}\,\frac{1-e^{-2sT}}{s\left(1-\rho\,e^{-2sT}\right)} .
\label{laplace}
\end{equation}
The last form uses $\coth(sT)=(1+e^{-2sT})/(1-e^{-2sT})$. Since $|\rho\,e^{-2sT}|<1$, the denominator expands in a geometric series:
\begin{equation}
\hat I(s)=\sum_{n=0}^{\infty}\frac{V_0\rho^n}{R+Z_0}\;
\frac{e^{-2nsT}-e^{-2(n+1)sT}}{s}.
\end{equation}
Each fraction on the right is the integral of $e^{-st}$ over $2nT<t<2(n+1)T$. The sum is thus the transform of the staircase (\ref{stairs}), with the same heights and the same durations.

\textbf{Numbers for a model cable of 100 m}

Take a cable of length 100 m charged to 1000 V. For the model I assume a wave speed of 0.2 m/ns, a wave impedance of 100 $\Omega$ and a load resistance of 400 $\Omega$. The results below belong to this model cable.

The one-way delay is $T=\ell/u=$ 0.500 $\mu$s, so each step lasts 1 $\mu$s. The ratio of successive steps is $\rho=$ 0.600, and the first step has the height $V_0/(R+Z_0)=$ 2 A. Equations (\ref{stairs}) and (\ref{charge}) then give the first four steps:

\begin{center}
\begin{tabular}{cccc}
$n$ & end of step ($\mu$s) & $I_n$ (A) & charge passed by then ($\mu$C)\\
\hline
0 & 1 & 2 & 2\\
1 & 2 & 1.20 & 3.20\\
2 & 3 & 0.720 & 3.92\\
3 & 4 & 0.432 & 4.35
\end{tabular}
\end{center}

The total charge from (\ref{total}) is 5 $\mu$C, which corresponds to a cable capacitance of 5 nF. The total energy is 2.50 mJ. After the four listed steps, the load has received 87.0 per cent of the charge and 98.3 per cent of the energy. At that instant the whole cable stands at 130 V with no current in it, ready to deliver the next step.